**Thickness fringes of a symmetric 004 reflection**

The program tests the fringe spacing Δω = λ/(2t cos θ_B), where λ is the wavelength, t the film thickness, θ_B the Bragg angle and Δω the separation of adjacent minima in incidence angle. For the Cu Kα1 line, the silicon lattice parameter and t = 100 nm, it prints 192.94 arcsec. It asserts that the formula agrees with minima found in an explicit layer sum and in a transfer-matrix solution of the wave equation, for a film in vacuum and on a mismatched substrate. On the substrate the solution gives a mean spacing of 194.17 arcsec, against 194.10 arcsec from the formula at the middle of the same angular range. Further assertions cover the refraction shift, the peak reflectivity, the spacing of side maxima, the fading of fringes with decreasing mismatch, and the difference between an open and a fixed narrow detector. The output also sizes the Kα2 shift (1.85 fringe periods) and the factor by which the natural line width would reduce a purely cosine modulation (0.498), both from rough typical inputs. That factor does not describe the measured fringes. If all wavelengths arrive from one direction, the Lorentzian tails of the line also spread the strong peaks under the fringes. This shifts the minima of the film in vacuum and, for the film on its substrate, removes the first nine minima above the film peak. The program does not compute this effect. Roughness, thickness variation, strain gradients, mosaic structure and beam divergence are not modelled.

## Numerical verification

```python
"""Thickness fringes of a symmetric 004 reflection.
Result under test: adjacent minima are separated in incidence angle by
    spacing = wavelength / (2 * thickness * cos(Bragg angle)).
The film has N layers of spacing d, thickness N*d. Lengths are in nm, angles
in radians internally and arcsec in print. chi is the x-ray susceptibility:
chi_mean its average, chi_h its 004 Fourier amplitude. The independent road is
a transfer-matrix solution of the wave equation in the periodic density,
for the electric field normal to the plane of incidence.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq

ARCSEC = np.pi / (180 * 3600)
x_unit_name = ("Copper x unit" if "Copper x unit" in physical_constants
               else "Cu x unit")
# The copper x unit is defined by K-alpha1 wavelength = 1537.400 x units.
wavelength = 1537.400 * physical_constants[x_unit_name][0] * 1e9
lattice = physical_constants["lattice parameter of silicon"][0] * 1e9
electron_radius = physical_constants["classical electron radius"][0] * 1e9
k = 2 * np.pi / wavelength

# Model inputs; the last five are rough typical values.
nominal_thickness = 100.0
layers = 740
strain = -0.005
form_factor = 7.5
absorption_per_mm = 14.0
line_width_ratio = 3e-4
doublet_ratio = 2.5e-3
second_line_weight = 0.5

d_substrate = lattice / 4
d_film = d_substrate * (1 + strain)
thickness = layers * d_film
density_factor = electron_radius * wavelength**2 / (np.pi * lattice**3)
chi_real = -density_factor * 8 * 14
chi_h = density_factor * 8 * form_factor
chi_mean = chi_real + 1j * absorption_per_mm * 1e-6 / k


def bragg(spacing, wave=wavelength):
    return np.arcsin(wave / (2 * spacing))


def fringe_spacing(film_thickness, angle):
    return wavelength / (2 * film_thickness * np.cos(angle))


def extrema(angle, signal, kind):
    """Interior minima (kind=1) or maxima (kind=-1), parabola-refined."""
    y = kind * signal
    i = np.where((y[1:-1] < y[:-2]) & (y[1:-1] <= y[2:]))[0] + 1
    curvature = y[i - 1] - 2 * y[i] + y[i + 1]
    shift = 0.5 * (y[i - 1] - y[i + 1]) / curvature
    return angle[i] + shift * (angle[1] - angle[0])


def layer_sum(angle, wave=wavelength):
    """Explicit sum of the waves scattered by all layers of the film."""
    phase = 4 * np.pi * np.sin(angle) * d_film / wave
    total = np.zeros(angle.size, dtype=complex)
    for n in range(layers):
        total += np.exp(1j * phase * n)
    return np.abs(total)**2


def period_matrix(angle, spacing, slices=64):
    """Carries (field, field derivative / k) through one lattice period."""
    matrix = np.tile(np.eye(2, dtype=complex), (angle.size, 1, 1))
    for j in range(slices):
        chi = chi_mean - 2 * chi_h * np.cos(2 * np.pi * (j + 0.5) / slices)
        normal = np.sqrt(np.sin(angle)**2 + chi)
        phase = k * normal * spacing / slices
        step = np.empty((angle.size, 2, 2), dtype=complex)
        step[:, 0, 0] = step[:, 1, 1] = np.cos(phase)
        step[:, 0, 1] = np.sin(phase) / normal
        step[:, 1, 0] = -np.sin(phase) * normal
        matrix = step @ matrix
    return matrix


def reflectivity(angle, spacing, substrate=None):
    """Film in vacuum, or on a semi-infinite absorbing substrate."""
    film = np.linalg.matrix_power(period_matrix(angle, spacing), layers)
    s = np.sin(angle)
    if substrate is None:
        field, slope = np.ones(angle.size), 1j * s
    else:
        cell = period_matrix(angle, substrate)
        half = 0.5 * (cell[:, 0, 0] + cell[:, 1, 1])
        root = np.sqrt(half**2 - 1)
        decay = np.where(np.abs(half + root) < 1, half + root, half - root)
        field, slope = cell[:, 0, 1], decay - cell[:, 0, 0]
    top_field = film[:, 1, 1] * field - film[:, 0, 1] * slope
    top_slope = -film[:, 1, 0] * field + film[:, 0, 0] * slope
    admittance = top_slope / (1j * s * top_field)
    return np.abs((1 - admittance) / (1 + admittance))**2


def zero_angle(order, film_thickness):
    """Incidence angle of a fringe zero, with refraction."""
    return np.arcsin(np.sqrt((order * wavelength / (2 * film_thickness))**2
                             - chi_real))


# Diamond cell: of the first four 00l orders only the fourth survives.
face = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([face, face + 0.25])
structure = [abs(np.exp(2j * np.pi * order * atoms[:, 2]).sum())
             for order in (1, 2, 3, 4)]
assert np.allclose(structure, [0, 0, 0, 8], atol=1e-12)

theta_nominal = bragg(d_substrate)
theta_film = bragg(d_film)
headline = fringe_spacing(nominal_thickness, theta_nominal)
assert abs(headline / ARCSEC - 193) < 1

# Layer sum and full wave solution for a film in vacuum.
grid = theta_film + np.arange(-400, 2200, 0.5) * ARCSEC
upper = grid > theta_film + 50 * ARCSEC
kinematic = layer_sum(grid)
free = reflectivity(grid, d_film)
kin_min = extrema(grid[upper], kinematic[upper], 1)[:10]
free_min = extrema(grid[upper], free[upper], 1)[:10]
middle = 0.5 * (kin_min[0] + kin_min[-1])
formula_middle = fringe_spacing(thickness, middle)
kin_spacing = (kin_min[-1] - kin_min[0]) / 9
free_spacing = (free_min[-1] - free_min[0]) / 9
assert abs(kin_spacing / formula_middle - 1) < 3e-4
assert abs(free_spacing / formula_middle - 1) < 3e-4
orders = layers + np.arange(1, 11)
assert np.max(np.abs(free_min - zero_angle(orders, thickness))) < 0.1 * ARCSEC

# Refraction moves all fringes by nearly the same angle.
refraction = -chi_real / np.sin(2 * theta_film)
observed_refraction = np.mean(free_min - kin_min)
assert abs(observed_refraction - refraction) < 0.15 * ARCSEC

# Weak multiple scattering.
coupling = k * chi_h * thickness / (2 * np.sin(theta_film))
assert abs(free.max() / np.tanh(coupling)**2 - 1) < 0.015

# The first two side maxima are more than one period apart.
roots = [brentq(lambda x: np.sin(x) - x * np.cos(x), a, b)
         for a, b in ((4, 4.7), (7, 7.8))]
maxima_ratio = (roots[1] - roots[0]) / np.pi
free_max = extrema(grid[upper], free[upper], -1)[:2]
observed_ratio = ((free_max[1] - free_max[0])
                  / fringe_spacing(thickness, free_max.mean()))
assert abs(observed_ratio - maxima_ratio) < 3e-3

# Film on its substrate: period, recovered thickness and modulation.
supported = reflectivity(grid, d_film, d_substrate)
sub_min = extrema(grid[upper], supported[upper], 1)[:9]
sub_spacing = (sub_min[-1] - sub_min[0]) / 8
sub_middle = 0.5 * (sub_min[0] + sub_min[-1])
sub_formula = fringe_spacing(thickness, sub_middle)
assert abs(sub_spacing / sub_formula - 1) < 5e-3
recovered = wavelength / (2 * sub_spacing * np.cos(sub_middle))


def modulation(film_strain):
    """Intensity at fringe 5.5 over that at fringe 5: formula, solution."""
    spacing = d_substrate * (1 + film_strain)
    m = np.array([5.0, 5.5])
    distance = m - layers * film_strain
    u = -layers * film_strain / distance
    formula = ((1 + u[1]) / m[1])**2 / ((1 - u[0]) / m[0])**2
    angles = zero_angle(layers + m, layers * spacing)
    value = reflectivity(angles, spacing, d_substrate)
    return formula, value[1] / value[0]


strong_formula, strong_value = modulation(strain)
weak_formula, weak_value = modulation(strain / 5)
assert abs(strong_value / strong_formula - 1) < 0.08
assert abs(weak_value / weak_formula - 1) < 0.04

# Open detector: integrate over exit angle for a film 20 micrometres wide.
width = 20000.0
rock = np.arange(100, 1000, 2.0) * ARCSEC
exit_angle = theta_film + np.arange(-1500, 1500, 0.7) * ARCSEC
open_signal = np.empty(rock.size)
for i, offset in enumerate(rock):
    entry = theta_film + offset
    qx = k * (np.cos(exit_angle) - np.cos(entry))
    qz = k * (np.sin(exit_angle) + np.sin(entry))
    dz = qz - 2 * k * np.sin(theta_film)
    open_signal[i] = np.sum(np.sinc(qx * width / (2 * np.pi))**2
                            * np.sinc(dz * thickness / (2 * np.pi))**2)
open_min = extrema(rock, open_signal, 1)[:4]
open_spacing = (open_min[-1] - open_min[0]) / 3
open_formula = fringe_spacing(thickness, theta_film + open_min.mean())
assert abs(open_spacing / open_formula - 1) < 5e-3
# Narrow detector at fixed scattering angle: hardly any motion along the rod.
tilt = 1000 * ARCSEC
fixed_qz = k * (np.sin(theta_film + tilt) + np.sin(theta_film - tilt))
fixed_periods = (abs(fixed_qz - 2 * k * np.sin(theta_film))
                 * thickness / (2 * np.pi))
assert fixed_periods < 0.05

# Source spectrum: second line and natural width.
doublet_shift = np.tan(theta_film) * doublet_ratio
second_wave = wavelength * (1 + doublet_ratio)
exact_shift = bragg(d_film, second_wave) - theta_film
assert abs(doublet_shift / exact_shift - 1) < 0.01
window = np.linspace(kin_min[4], kin_min[5], 300)
single = layer_sum(window)
double = single + second_line_weight * layer_sum(window, second_wave)


def visibility(signal):
    return (signal.max() - signal.min()) / (signal.max() + signal.min())


assert visibility(double) < visibility(single)
line_blur = np.tan(theta_film) * line_width_ratio
local_spacing = fringe_spacing(thickness, theta_film)
blur_factor = np.exp(-np.pi * line_blur / local_spacing)
blur_integral = 2 * quad(lambda x: 0.5 / np.pi / (x * x + 0.25), 0, np.inf,
                         weight="cos",
                         wvar=2 * np.pi * line_blur / local_spacing)[0]
assert abs(blur_integral - blur_factor) < 1e-5


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Cu K-alpha1 wavelength", wavelength, "nm", 6)
show("lattice parameter", lattice, "nm", 6)
show("004 spacing, unstrained", d_substrate, "nm", 6)
show("Bragg angle, unstrained", np.degrees(theta_nominal), "deg", 6)
show("cosine of that angle", np.cos(theta_nominal))
show("nominal thickness", nominal_thickness, "nm")
show("HEADLINE fringe spacing", headline * 1e3, "mrad")
show("HEADLINE fringe spacing", headline / ARCSEC, "arcsec")
show("same spacing on 2theta axis", 2 * headline / ARCSEC, "arcsec")
print("structure factor/f, 001 to 004:", np.round(np.abs(structure), 6))
show("film layers", layers)
show("perpendicular mismatch", 100 * strain, "%")
show("film layer spacing", d_film, "nm", 6)
show("film thickness", thickness, "nm", 6)
show("film Bragg angle", np.degrees(theta_film), "deg", 6)
show("film minus substrate peak", (theta_film - theta_nominal) / ARCSEC,
     "arcsec")
show("film formula at Bragg angle", local_spacing / ARCSEC, "arcsec")
show("film formula, middle of minima 1-10", formula_middle / ARCSEC, "arcsec")
show("layer sum, mean spacing 1-10", kin_spacing / ARCSEC, "arcsec")
show("wave solution in vacuum, 1-10", free_spacing / ARCSEC, "arcsec")
show("first spacing, wave solution", (free_min[1] - free_min[0]) / ARCSEC,
     "arcsec")
show("last spacing, wave solution", (free_min[9] - free_min[8]) / ARCSEC,
     "arcsec")
show("formula on substrate, middle of 1-9", sub_formula / ARCSEC, "arcsec")
show("wave solution on substrate, 1-9", sub_spacing / ARCSEC, "arcsec")
show("thickness recovered from it", recovered, "nm")
show("first two side maxima / period, theory", maxima_ratio)
show("first two side maxima / period, solution", observed_ratio)
show("modulation ratio, full mismatch, formula", strong_formula, "", 4)
show("modulation ratio, full mismatch, solution", strong_value, "", 4)
show("modulation ratio, mismatch/5, formula", weak_formula, "", 4)
show("modulation ratio, mismatch/5, solution", weak_value, "", 4)
show("open detector, integrated spacing", open_spacing / ARCSEC, "arcsec")
show("open detector, formula", open_formula / ARCSEC, "arcsec")
show("fixed detector, periods in 1000 arcsec", fixed_periods, "", 3)
show("rough form factor", form_factor, "electrons/atom")
show("mean susceptibility", chi_real, "", 4)
show("004 susceptibility amplitude", chi_h, "", 4)
show("refraction shift, formula", refraction / ARCSEC, "arcsec", 3)
show("refraction shift, solution", observed_refraction / ARCSEC, "arcsec", 3)
show("multiple-scattering parameter A", coupling, "", 3)
show("peak reflectivity, tanh(A)^2", np.tanh(coupling)**2, "", 3)
show("peak reflectivity, solution", free.max(), "", 3)
show("rough absorption coefficient", absorption_per_mm, "1/mm")
show("absorption exponent mu*t/sin(theta)",
     absorption_per_mm * 1e-6 * thickness / np.sin(theta_film), "", 3)
show("rough relative K-alpha1 line width", line_width_ratio)
show("line width in angle", line_blur / ARCSEC, "arcsec", 3)
show("cosine modulation factor from width", blur_factor, "", 3)
show("rough relative doublet separation", doublet_ratio)
show("K-alpha2 shift", doublet_shift / ARCSEC, "arcsec", 4)
show("K-alpha2 shift in fringe periods", doublet_shift / local_spacing, "", 3)
show("rough K-alpha2 relative weight", second_line_weight)
show("visibility minima 5-6, one line", visibility(single), "", 3)
show("visibility minima 5-6, doublet", visibility(double), "", 3)
print("all tests passed")
```

Output:

```
Cu K-alpha1 wavelength: 0.154059 nm
lattice parameter: 0.543102 nm
004 spacing, unstrained: 0.135776 nm
Bragg angle, unstrained: 34.5643 deg
cosine of that angle: 0.82349
nominal thickness: 100 nm
HEADLINE fringe spacing: 0.93541 mrad
HEADLINE fringe spacing: 192.94 arcsec
same spacing on 2theta axis: 385.88 arcsec
structure factor/f, 001 to 004: [0. 0. 0. 8.]
film layers: 740
perpendicular mismatch: -0.5 %
film layer spacing: 0.135097 nm
film thickness: 99.9715 nm
film Bragg angle: 34.7629 deg
film minus substrate peak: 714.94 arcsec
film formula at Bragg angle: 193.46 arcsec
film formula, middle of minima 1-10: 194.16 arcsec
layer sum, mean spacing 1-10: 194.16 arcsec
wave solution in vacuum, 1-10: 194.16 arcsec
first spacing, wave solution: 193.64 arcsec
last spacing, wave solution: 194.67 arcsec
formula on substrate, middle of 1-9: 194.1 arcsec
wave solution on substrate, 1-9: 194.17 arcsec
thickness recovered from it: 99.935 nm
first two side maxima / period, theory: 1.0287
first two side maxima / period, solution: 1.0287
modulation ratio, full mismatch, formula: 4.919
modulation ratio, full mismatch, solution: 4.745
modulation ratio, mismatch/5, formula: 1.363
modulation ratio, mismatch/5, solution: 1.352
open detector, integrated spacing: 193.72 arcsec
open detector, formula: 193.78 arcsec
fixed detector, periods in 1000 arcsec: 0.0087
rough form factor: 7.5 electrons/atom
mean susceptibility: -1.488e-05
004 susceptibility amplitude: 7.974e-06
refraction shift, formula: 3.28 arcsec
refraction shift, solution: 3.27 arcsec
multiple-scattering parameter A: 0.0285
peak reflectivity, tanh(A)^2: 0.000812
peak reflectivity, solution: 0.00081
rough absorption coefficient: 14 1/mm
absorption exponent mu*t/sin(theta): 0.00245
rough relative K-alpha1 line width: 0.0003
line width in angle: 42.9 arcsec
cosine modulation factor from width: 0.498
rough relative doublet separation: 0.0025
K-alpha2 shift: 357.9 arcsec
K-alpha2 shift in fringe periods: 1.85
rough K-alpha2 relative weight: 0.5
visibility minima 5-6, one line: 1
visibility minima 5-6, doublet: 0.924
all tests passed
```
